# The Paschen-Back limit: strong-field levels and the Lorentz triplet: a program that tests the result

```python
"""
Result under test: for an LS term whose fine structure is A L.S alone (no
spin-spin interaction), in a strong magnetic field B along z,
    E(M_L, M_S) = x (M_L + 2 M_S) + A M_L M_S + O(A^2/x),   x = mu_B B,
and the doublet P -> S spectrum is a Lorentz triplet (shifts 0, +x, -x) whose
two sigma lines are each split by A, while the pi line is single to order A.
Symbols: L, S  orbital and spin quantum numbers; M_L, M_S  projections;
         A  spin-orbit constant in A L.S; x  Zeeman energy mu_B B;
         q = M_J(upper) - M_J(lower), with M_J = M_L + M_S: 0 is pi, +1 and -1
         are sigma; in the strong lines it equals the change of M_L.
Hartree atomic units (mu_B = 1/2) unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from sympy.physics.wigner import gaunt


def angular_matrices(j):
    """Matrices of J_x, J_y, J_z with m running from j down to -j."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


def solve_term(L, S, x, A, g=2.0, dia=0.0):
    """Diagonalize x(L_z + g S_z) + A L.S + dia(1 + L_z^2) in M_J blocks.
    In a block levels never cross, so they are labelled by rising M_S."""
    one_L, one_S = np.eye(int(2 * L + 1)), np.eye(int(2 * S + 1))
    Lop = [np.kron(a, one_S) for a in angular_matrices(L)]
    Sop = [np.kron(one_L, a) for a in angular_matrices(S)]
    H = x * (Lop[2] + g * Sop[2]) + A * sum(a @ b for a, b in zip(Lop, Sop))
    H = H + dia * (np.eye(len(H)) + Lop[2] @ Lop[2])
    mL, mS = np.diag(Lop[2]).real, np.diag(Sop[2]).real
    mJ = np.round(mL + mS, 6)
    # the Hamiltonian must not connect different M_J
    assert np.abs(H[mJ[:, None] != mJ[None, :]]).sum() < 1e-12 * (1 + abs(x))
    E, V = np.zeros(len(H)), np.zeros(H.shape, complex)
    for value in np.unique(mJ):
        block = np.where(mJ == value)[0]
        block = block[np.argsort(mS[block])]
        w, v = np.linalg.eigh(H[np.ix_(block, block)])
        for k, i in enumerate(block):
            E[i] = w[k]
            V[block, i] = v[:, k]
    return mL, mS, E, V


def first_order(mL, mS, x, A):
    return x * (mL + 2 * mS) + A * mL * mS


def second_order(L, S, mL, mS, x, A):
    l2, s2 = L * (L + 1), S * (S + 1)
    down = (l2 - mL * (mL + 1)) * (s2 - mS * (mS - 1))
    up = (l2 - mL * (mL - 1)) * (s2 - mS * (mS + 1))
    return A**2 / (4 * x) * (down - up)


def dipole_lines(Lu, Ll, S, upper, lower):
    """All lines (q, upper index, lower index, shift, strength)."""
    result = []
    mu, ml = range(Lu, -Lu - 1, -1), range(Ll, -Ll - 1, -1)
    for q in (1, 0, -1):
        D = np.array([[(-1)**a * float(gaunt(Lu, 1, Ll, -a, q, b))
                       for b in ml] for a in mu]) * np.sqrt(4 * np.pi)
        D = np.kron(D, np.eye(int(2 * S + 1)))
        strength = np.abs(upper[3].conj().T @ D @ lower[3])**2
        for i, k in np.argwhere(strength > 1e-12):
            result.append((q, i, k, upper[2][i] - lower[2][k], strength[i, k]))
    return result


def ps_positions(x, A, g=2.0, dia=0.0):
    """Spin-conserving P -> S line shifts, keyed by (M_L, M_S)."""
    mL, mS, E, _ = solve_term(1, 0.5, x, A, g, dia)
    return {(int(a), b): e - g * x * b for a, b, e in zip(mL, mS, E)}


def separations(pos):
    return np.array([abs(pos[(q, 0.5)] - pos[(q, -0.5)]) for q in (1, 0, -1)])


# --- A L.S inside a many-electron term: two p electrons, triplet P ---------
def place(op, slot):
    out = np.eye(1)
    for k, dim in enumerate((3, 2, 3, 2)):
        out = np.kron(out, op if k == slot else np.eye(dim))
    return out


l_one, s_one = angular_matrices(1), angular_matrices(0.5)
l1, l2 = [[place(a, k) for a in l_one] for k in (0, 2)]
s1, s2 = [[place(a, k) for a in s_one] for k in (1, 3)]
Ltot, Stot = [a + b for a, b in zip(l1, l2)], [a + b for a, b in zip(s1, s2)]
w, v = np.linalg.eigh(sum(a @ a for a in Ltot) + 10 * sum(a @ a for a in Stot))
U = v[:, np.abs(w - 22) < 1e-8]              # L = 1 and S = 1
true_so = sum(a @ b for a, b in zip(l1, s1)) + sum(a @ b for a, b in zip(l2, s2))
LS = sum(a @ b for a, b in zip(Ltot, Stot))
P_true, P_LS = U.conj().T @ true_so @ U, U.conj().T @ LS @ U
ratio_A = (np.trace(P_true @ P_LS) / np.trace(P_LS @ P_LS)).real
assert U.shape[1] == 9
assert np.allclose(P_true, ratio_A * P_LS, atol=1e-10)
assert abs(ratio_A - 0.5) < 1e-10

# --- first and second order against diagonalization, several terms ---------
for L, S in ((1, 0.5), (2, 0.5), (2, 1), (3, 1.5)):
    x = 1e4                                  # in units of A
    mL, mS, E, _ = solve_term(L, S, x, 1.0)
    rest = E - first_order(mL, mS, x, 1.0)
    assert np.abs(rest).max() < 20 / x
    # remaining difference is third order, of relative size A/x
    assert np.abs(rest - second_order(L, S, mL, mS, x, 1.0)).max() * x < 0.02

# --- closed solution of the doublet P term at weak and intermediate field --
for x in (0.0, 0.3, 1.0, 3.0):
    E = np.sort(solve_term(1, 0.5, x, 1.0)[2])
    closed = [2 * x + 0.5, -2 * x + 0.5]
    for s in (1, -1):
        root = np.sqrt((x + s * 0.5)**2 / 4 + 0.5)
        closed += [(s * x - 0.5) / 2 + root, (s * x - 0.5) / 2 - root]
    assert np.allclose(E, np.sort(closed), atol=1e-12)

# --- P -> S separations, faint lines, role of A ----------------------------
x = 1000.0
expected = np.array([1 + 1 / (2 * x), 1 / x, 1 - 1 / (2 * x)])
assert np.abs(separations(ps_positions(x, 1.0)) - expected).max() < 1e-5
assert separations(ps_positions(1.0, 0.0)).max() < 1e-12
all_lines = dipole_lines(1, 0, 0.5, solve_term(1, 0.5, x, 1.0),
                         solve_term(0, 0.5, x, 0.0))
faint = [t[4] for t in all_lines if t[4] < 0.5]
assert len(all_lines) == 10 and len(faint) == 4
assert np.allclose(faint, 1 / (2 * x**2), rtol=0.01)

# --- D -> P: more than doubling --------------------------------------------
x, A_up, A_low = 1e4, 1.0, 0.6
up, low = solve_term(2, 0.5, x, A_up), solve_term(1, 0.5, x, A_low)
groups = {1: [], 0: [], -1: []}
for q, i, k, shift, strength in dipole_lines(2, 1, 0.5, up, low):
    if strength > 1e-3:
        assert up[1][i] == low[1][k]         # spin projection conserved
        formula = q * x + (A_up * up[0][i] - A_low * low[0][k]) * up[1][i]
        assert abs(shift - formula) < 5e-3
        groups[q].append(round(shift - q * x, 2))
dp_counts = {q: len(np.unique(g)) for q, g in groups.items()}
assert dp_counts == {1: 6, 0: 3, -1: 6}

# --- hydrogen 2p -> 1s ------------------------------------------------------
alpha = const.fine_structure
bohr = const.value('Bohr radius')
tesla_per_au = const.hbar / (const.e * bohr**2)
GHz = const.value('hartree-hertz relationship') / 1e9
R2p = lambda r: r * np.exp(-r / 2) / (2 * np.sqrt(6))
R1s = lambda r: 2 * np.exp(-r)
inv_r3 = quad(lambda r: R2p(r)**2 / r if r > 0 else 0.0, 0, 80)[0]
r2_2p = quad(lambda r: R2p(r)**2 * r**4, 0, 80)[0]
r2_1s = quad(lambda r: R1s(r)**2 * r**4, 0, 40)[0]
A = alpha**2 / 2 * inv_r3
assert abs(A / (alpha**2 / 48) - 1) < 1e-7
# angular means of sin^2(theta), with c = cos(theta)
sin2_p0 = quad(lambda c: 1.5 * c**2 * (1 - c**2), -1, 1)[0]
sin2_p1 = quad(lambda c: 0.75 * (1 - c**2)**2, -1, 1)[0]
sin2_s = quad(lambda c: 0.5 * (1 - c**2), -1, 1)[0]
assert abs(sin2_p1 / sin2_p0 - 2) < 1e-10    # so the 2p shift is dia(1 + M_L^2)

B_T = 10.0
B = B_T / tesla_per_au
x = B / 2
dia_p0, dia_p1 = [B**2 / 8 * r2_2p * s for s in (sin2_p0, sin2_p1)]
dia_s = B**2 / 8 * r2_1s * sin2_s
gap = 0.5 * (1 / 4 - 1 / 9)
u = 1e6                                      # hartree -> microhartree

print("Hydrogen 2p -> 1s; uEh = 1e-6 hartree")
print(f"<1/r^3> of 2p = {inv_r3:.6f} a.u.;  alpha = {alpha:.8f}")
print(f"A = {A*u:.5f} uEh = {A*GHz:.4f} GHz")
print(f"zero-field splitting 3A/2 = {1.5*A*u:.5f} uEh")
print(f"field where mu_B B = A: {2*A*tesla_per_au:.4f} T")
print(f"B = {B_T:.1f} T = {B:.5e} a.u. (1 a.u. = {tesla_per_au:.5e} T)")
print(f"x = mu_B B = {x*u:.5f} uEh = {x*GHz:.3f} GHz;  x/A = {x/A:.3f}")
print(f"gap n=2 to n=3 = {gap:.5f} hartree;  x/gap = {x/gap:.2e}")
print(f"A^2/(2x) = {A**2/(2*x)*u:.5f} uEh;  A^2/(2x^2) = {A**2/(2*x**2):.3e}")

upper, lower = solve_term(1, 0.5, x, A), solve_term(0, 0.5, x, 0.0)
mL, mS, E, _ = upper
E1 = first_order(mL, mS, x, A)
E2 = E1 + second_order(1, 0.5, mL, mS, x, A)
assert np.abs(E - E1).max() < 1.1 * A**2 / (2 * x)
assert np.abs(E - E2).max() < A**3 / x**2
print("2p levels in uEh: M_L, M_S, first order, second order, diagonalized")
for i in np.argsort(-E):
    print(f"{mL[i]:+3.0f} {mS[i]:+4.1f} {E1[i]*u:11.5f} {E2[i]*u:11.5f}"
          f" {E[i]*u:11.5f}")

print("Lines: q, upper (M_L,M_S), lower M_S, shift in uEh, strength")
for q, i, k, shift, strength in sorted(dipole_lines(1, 0, 0.5, upper, lower),
                                       key=lambda t: -t[3]):
    print(f"{q:+d} ({mL[i]:+.0f},{mS[i]:+.1f}) {lower[1][k]:+.1f}"
          f" {shift*u:11.5f} {strength:.6f}")

pos = ps_positions(x, A)
sep = separations(pos)
approx = np.array([A + A**2 / (2 * x), A**2 / x, A - A**2 / (2 * x)])
assert np.abs(sep - approx).max() < 2 * A**3 / x**2
print("Pair separations in uEh: diagonalized, second order, and in GHz")
for name, a, b in zip(("sigma +x", "pi", "sigma -x"), sep, approx):
    print(f"{name:9s} {a*u:9.5f} {b*u:9.5f} {a*GHz:9.4f}")

# with A held fixed, a spin g-factor other than 2 nearly cancels in the
# strong lines; A itself scales as g_s - 1, which moves the sigma lines by
# about 0.001 uEh and is not included here
g_real = abs(const.value('electron g factor'))
pos_g = ps_positions(x, A, g=g_real)
g_change = max(abs(pos_g[key] - pos[key]) for key in pos)
assert g_change < 0.01 * A**2 / x
print(f"g_s = {g_real:.6f}, A held fixed: largest line change {g_change*u:.2e} uEh,"
      f" level change {(g_real-2)*x/2*u:.5f} uEh")

# diamagnetism moves lines but leaves the pair separations alone
sep_dia = separations(ps_positions(x, A, dia=dia_p0))
dia_change = np.abs(sep_dia - sep).max()
assert dia_change < 0.01 * dia_p1
print(f"diamagnetic shifts in uEh: 2p M_L=0 {dia_p0*u:.5f},"
      f" |M_L|=1 {dia_p1*u:.5f}, 1s {dia_s*u:.5f}")
print(f"largest change of a separation by it: {dia_change*u:.2e} uEh")

print("Linear Zeeman model: B/T, x/A, max error/A, max error*x/A^2")
for field in (0.5, 2.0, 10.0, 40.0):
    xf = field / tesla_per_au / 2
    up = solve_term(1, 0.5, xf, A)
    low = solve_term(0, 0.5, xf, 0.0)
    err = np.abs(up[2] - first_order(up[0], up[1], xf, A)).max()
    print(f"{field:5.1f} {xf/A:8.3f} {err/A:9.5f} {err*xf/A**2:9.5f}")
    # centroid of each polarization group sits at q x at every field
    found = dipole_lines(1, 0, 0.5, up, low)
    for q in (1, 0, -1):
        total = sum(t[4] for t in found if t[0] == q)
        centroid = sum(t[3] * t[4] for t in found if t[0] == q) / total
        assert abs(total - 2) < 1e-9
        assert abs(centroid - q * xf) < 1e-9 * xf

print(f"triplet P of two p electrons: A/zeta = {ratio_A:.4f}")
print(f"D -> P distinct lines: sigma {dp_counts[1]}, pi {dp_counts[0]},"
      f" sigma {dp_counts[-1]}")
print("verified")
```

It prints:

```
Hydrogen 2p -> 1s; uEh = 1e-6 hartree
<1/r^3> of 2p = 0.041667 a.u.;  alpha = 0.00729735
A = 1.10940 uEh = 7.2995 GHz
zero-field splitting 3A/2 = 1.66410 uEh
field where mu_B B = A: 0.5215 T
B = 10.0 T = 4.25438e-05 a.u. (1 a.u. = 2.35052e+05 T)
x = mu_B B = 21.27191 uEh = 139.962 GHz;  x/A = 19.174
gap n=2 to n=3 = 0.06944 hartree;  x/gap = 3.06e-04
A^2/(2x) = 0.02893 uEh;  A^2/(2x^2) = 1.360e-03
2p levels in uEh: M_L, M_S, first order, second order, diagonalized
 +1 +0.5    43.09852    43.09852    43.09852
 +0 +0.5    21.27191    21.30084    21.30007
 -1 +0.5    -0.55470    -0.52577    -0.52504
 +1 -0.5    -0.55470    -0.58363    -0.58286
 +0 -0.5   -21.27191   -21.30084   -21.30157
 -1 -0.5   -41.98912   -41.98912   -41.98912
Lines: q, upper (M_L,M_S), lower M_S, shift in uEh, strength
+1 (+0,+0.5) -0.5    42.57198 0.001287
+1 (+1,+0.5) +0.5    21.82661 1.000000
+0 (-1,+0.5) -0.5    20.74687 0.001428
+1 (+1,-0.5) -0.5    20.68905 0.998713
+0 (+0,+0.5) +0.5     0.02816 0.998713
+0 (+0,-0.5) -0.5    -0.02966 0.998572
-1 (-1,-0.5) -0.5   -20.71721 1.000000
-1 (-1,+0.5) +0.5   -21.79695 0.998572
+0 (+1,-0.5) +0.5   -21.85477 0.001287
-1 (+0,-0.5) +0.5   -42.57348 0.001428
Pair separations in uEh: diagonalized, second order, and in GHz
sigma +x    1.13756   1.13833    7.4848
pi          0.05782   0.05786    0.3804
sigma -x    1.07974   1.08047    7.1044
g_s = 2.002319, A held fixed: largest line change 7.03e-05 uEh, level change 0.02467 uEh
diamagnetic shifts in uEh: 2p M_L=0 0.00271, |M_L|=1 0.00543, 1s 0.00045
largest change of a separation by it: 3.88e-06 uEh
Linear Zeeman model: B/T, x/A, max error/A, max error*x/A^2
  0.5    0.959   0.51402   0.49279
  2.0    3.835   0.14374   0.55121
 10.0   19.174   0.02674   0.51265
 40.0   76.697   0.00656   0.50324
triplet P of two p electrons: A/zeta = 0.5000
D -> P distinct lines: sigma 6, pi 3, sigma 6
verified
```
